# Gate-Voltage Transient from a Drain Ramp and the False Turn-On Criterion: a numerical check

```python
"""Gate voltage induced by a drain ramp through the Miller capacitance.

Result under test (constant capacitances, ramp of slope S from 0 to V_bus):
  v_gate = V_off + R*C_gd*S*(1 - exp(-t/tau)) during the ramp,
  tau = R*(C_gs + C_gd), then exponential return to V_off.
False turn-on means that the peak exceeds the threshold V_th.
R: total gate resistance; C_gs, C_gd: gate-source and gate-drain capacitance.
The critical R and S follow from a Lambert W function.
A falling C_gd(v) with the same total charge is treated as well.
All internal quantities are in SI units. Device values are rough and typical
of a 650 V class enhancement-mode GaN transistor.
"""
import numpy as np
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.signal import step
from scipy.special import lambertw

V_BUS, SLOPE = 400.0, 50e9
C_GS, C_GD = 250e-12, 5e-12
C_ISS = C_GS + C_GD
V_TH, V_OFF = 1.5, 0.0
R_LOW, R_HIGH = 3.0, 10.0
# Falling capacitance: C_FLOOR + C_JUNCTION / (1 + v/V_SCALE)^2
C_FLOOR, C_JUNCTION, V_SCALE = 1.5e-12, 38.5e-12, 40.0
# Rough values used only to size neglected effects
L_GATE, L_SOURCE, CURRENT_SLOPE = 2e-9, 0.05e-9, 2e9
SOFT_TIME, V_NEGATIVE, TRANSCONDUCTANCE = 1e-9, -3.0, 10.0
HOT_R_FACTOR, HOT_V_TH = 1.3, 1.3


def falling_cap(v):
    return C_FLOOR + C_JUNCTION / (1 + v / V_SCALE)**2


def falling_charge(v):
    return C_FLOOR * v + C_JUNCTION * V_SCALE * v / (v + V_SCALE)


CONSTANT = (lambda v: C_GD * v, lambda v: C_GD)
FALLING = (falling_charge, falling_cap)


def simulate(resistance, slope=SLOPE, law=CONSTANT, bus=V_BUS, v_off=V_OFF,
             inductance=0.0, soft=0.0, steps=2000):
    """Trapezoidal balance of the gate-node charge, Newton solve per step."""
    charge, cap = law
    dt = bus / slope / steps
    times = dt * np.arange(int(1.5 * steps) + 1)
    moved = times.copy()
    if soft > 0:
        moved = times - soft * (1 - np.exp(-times / soft))
    drain = np.minimum(slope * moved, bus)
    gate = np.empty(len(times))
    gate[0] = v = v_off
    current = 0.0
    node = C_GS * v - charge(drain[0] - v)
    denominator = inductance / dt + resistance / 2
    memory = (inductance / dt - resistance / 2) / denominator
    for k, vd in enumerate(drain[1:].tolist(), start=1):
        old_u = v - v_off
        for _ in range(30):
            new_current = (memory * current
                           + 0.5 * (old_u + v - v_off) / denominator)
            residual = (C_GS * v - charge(vd - v) - node
                        + 0.5 * dt * (current + new_current))
            change = residual / (C_GS + cap(vd - v)
                                 + 0.25 * dt / denominator)
            v -= change
            if abs(change) < 1e-11:
                break
        else:
            raise RuntimeError("Newton iteration did not converge")
        current = (memory * current
                   + 0.5 * (old_u + v - v_off) / denominator)
        node = C_GS * v - charge(vd - v)
        gate[k] = v
    return times, drain, gate


def peak(*args, **kwargs):
    return float(simulate(*args, **kwargs)[2].max())


def formula_peak(resistance, slope=SLOPE, v_off=V_OFF):
    tau = resistance * C_ISS
    return v_off + resistance * C_GD * slope * (
        -np.expm1(-V_BUS / (slope * tau)))


def formula_wave(times, resistance, v_off):
    tau, ramp_time = resistance * C_ISS, V_BUS / SLOPE
    rise = resistance * C_GD * SLOPE * (-np.expm1(-times / tau))
    top = formula_peak(resistance, v_off=v_off) - v_off
    fall = top * np.exp(-np.maximum(times - ramp_time, 0) / tau)
    return v_off + np.where(times <= ramp_time, rise, fall)


def channel_energy(wave):
    times, drain, gate = wave
    power = drain * TRANSCONDUCTANCE * np.maximum(gate - V_TH, 0)
    return float(np.sum((power[1:] + power[:-1]) * np.diff(times)) / 2)


# Whole waveform, with zero and negative off-level
for resistance in (R_LOW, R_HIGH):
    for off_level in (V_OFF, V_NEGATIVE):
        t, _, v = simulate(resistance, v_off=off_level)
        assert np.max(abs(v - formula_wave(t, resistance, off_level))) < 1e-5

# Peak grows with slope, depends on R*S only, and has the two limits
peaks = [peak(R_HIGH, slope=s) for s in (10e9, 30e9, 100e9, 300e9)]
assert np.all(np.diff(peaks) > 0)
assert abs(peak(R_HIGH) - peak(2 * R_HIGH, slope=SLOPE / 2,
                                steps=3000)) < 1e-5
v_divider = V_BUS * C_GD / C_ISS
assert abs(peak(1e6) / v_divider - 1) < 1e-4
assert abs(peak(1.0) / (1.0 * C_GD * SLOPE) - 1) < 1e-4

# Critical resistance and slope
distance = V_TH - V_OFF
m_ratio = distance / v_divider
x_crit = 1 / m_ratio + lambertw(-np.exp(-1 / m_ratio) / m_ratio, 0).real
r_crit = V_BUS / (SLOPE * C_ISS * x_crit)
s_crit = V_BUS / (R_HIGH * C_ISS * x_crit)
r_found = brentq(lambda r: peak(r) - V_TH, 1, 20, xtol=1e-5)
assert abs(r_found - r_crit) < 1e-3
assert peak(R_HIGH, slope=0.99 * s_crit) < V_TH
assert peak(R_HIGH, slope=1.01 * s_crit) > V_TH

# Time above threshold
tau_high = R_HIGH * C_ISS
t_enter = -tau_high * np.log(1 - distance / (R_HIGH * C_GD * SLOPE))
t_leave = V_BUS / SLOPE + tau_high * np.log(
    (formula_peak(R_HIGH) - V_OFF) / distance)
wave_high = simulate(R_HIGH)
t, _, v = wave_high
top_index = int(np.argmax(v))
enter_found = np.interp(V_TH, v[:top_index + 1], t[:top_index + 1])
leave_found = np.interp(V_TH, v[top_index:][::-1], t[top_index:][::-1])
assert abs(enter_found - t_enter) < 2e-12
assert abs(leave_found - t_leave) < 2e-12

# Falling capacitance: charge by quadrature and equality of total charge
total_charge = quad(lambda y: falling_cap(y) * 1e12, 0, V_BUS)[0] * 1e-12
assert abs(total_charge / falling_charge(V_BUS) - 1) < 1e-8
assert abs(total_charge / (C_GD * V_BUS) - 1) < 1e-8

# Falling capacitance: differential equation against charge balance
wave_fall = simulate(R_LOW, law=FALLING)
t, drain_fall, gate_fall = wave_fall


def reduced_rate(time_ns, u):
    c = falling_cap(SLOPE * time_ns * 1e-9 - V_OFF - u[0])
    return [(c * SLOPE - u[0] / R_LOW) / (C_GS + c) * 1e-9]


ramp_points = t[:2001] * 1e9
ode = solve_ivp(reduced_rate, (0, ramp_points[-1]), [0.0],
                t_eval=ramp_points, rtol=1e-9, atol=1e-11, max_step=0.05)
assert ode.success
assert np.max(abs(ode.y[0] + V_OFF - gate_fall[:2001])) < 1e-4

# Upper bounds for the falling capacitance
for resistance in (0.1, 1.0, R_LOW, R_HIGH, 100.0):
    u_top = peak(resistance, law=FALLING) - V_OFF
    resistive_bound = resistance * SLOPE * falling_cap(-V_OFF)
    charge_bound = (falling_charge(V_BUS - V_OFF)
                    - falling_charge(-V_OFF)) / C_GS
    assert u_top <= min(resistive_bound, charge_bound)

# Highest bus voltage with immunity at any finite resistance and slope
bus_constant = distance * C_ISS / C_GD
bus_falling = brentq(lambda b: falling_charge(b - V_TH)
                     - falling_charge(-V_OFF) - C_GS * distance, V_TH, V_BUS)
for law, limit in ((CONSTANT, bus_constant), (FALLING, bus_falling)):
    assert peak(1e6, law=law, bus=0.99 * limit) < V_TH
    assert peak(1e6, law=law, bus=1.01 * limit) > V_TH

# Equal total charge, opposite verdicts
peak_fall = float(gate_fall.max())
index_fall = int(np.argmax(gate_fall))
assert formula_peak(R_LOW) < V_TH < peak_fall
r_crit_fall = brentq(lambda r: peak(r, law=FALLING) - V_TH, 0.2, 10,
                     xtol=1e-5)
above_fall = float(np.sum(gate_fall > V_TH) * (t[1] - t[0]))

# Gate-loop inductance, checked by the impedance in ns, nH, nF and ohm
peak_inductive = peak(R_LOW, inductance=L_GATE)
l_n, c_n, i_miller = L_GATE * 1e9, C_ISS * 1e9, C_GD * SLOPE
_, response = step(([i_miller * l_n, i_miller * R_LOW],
                    [l_n * c_n, R_LOW * c_n, 1.0]),
                   T=np.linspace(0, V_BUS / SLOPE * 1e9, 4001))
assert abs(response.max() + V_OFF - peak_inductive) < 1e-4
damping = R_LOW / 2 * np.sqrt(C_ISS / L_GATE)


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Bus voltage", V_BUS, "V", 0)
show("Drain slope", SLOPE * 1e-9, "V/ns", 0)
show("Ramp time", V_BUS / SLOPE * 1e9, "ns", 2)
show("C_gs", C_GS * 1e12, "pF", 0)
show("C_gd, charge average", C_GD * 1e12, "pF", 1)
show("Threshold", V_TH, "V", 2)
show("Off-level", V_OFF, "V", 2)
show("Miller current C_gd*S", C_GD * SLOPE, "A")
show("Capacitive-divider limit", v_divider, "V")
for resistance in (R_LOW, R_HIGH):
    name = f"R = {resistance:.0f} ohm"
    show(name + ", tau", resistance * C_ISS * 1e9, "ns")
    show(name + ", R*C_gd*S", resistance * C_GD * SLOPE, "V")
    show(name + ", peak gate voltage", formula_peak(resistance), "V")
show("Ratio m", m_ratio, "(no unit)", 5)
show("Critical x", x_crit, "(no unit)", 4)
show("Critical R, formula", r_crit, "ohm")
show("Critical R, simulation", r_found, "ohm")
show("Critical slope at 10 ohm", s_crit * 1e-9, "V/ns", 2)
show("10 ohm, threshold entry", t_enter * 1e9, "ns")
show("10 ohm, threshold exit", t_leave * 1e9, "ns")
show("10 ohm, time above threshold", (t_leave - t_enter) * 1e9, "ns")
show("Immune bus limit, constant C_gd", bus_constant, "V", 2)
show("Falling C_gd: floor", C_FLOOR * 1e12, "pF", 1)
show("Falling C_gd: junction part", C_JUNCTION * 1e12, "pF", 1)
show("Falling C_gd: voltage scale", V_SCALE, "V", 0)
show("Falling C_gd at 0 V", falling_cap(0) * 1e12, "pF", 2)
show("Falling C_gd at bus voltage", falling_cap(V_BUS) * 1e12, "pF", 2)
show("Total Miller charge, both laws", total_charge * 1e9, "nC")
show("3 ohm, R*S*C_gd(bus)", R_LOW * SLOPE * falling_cap(V_BUS), "V")
show("3 ohm, peak with falling C_gd", peak_fall, "V")
show("Time of that peak", t[index_fall] * 1e9, "ns")
show("Drain voltage at that peak", drain_fall[index_fall], "V", 1)
show("Its time above threshold", above_fall * 1e9, "ns", 2)
show("Critical R, falling C_gd", r_crit_fall, "ohm")
show("Immune bus limit, falling C_gd", bus_falling, "V", 2)
show("Gate-loop inductance", L_GATE * 1e9, "nH", 1)
show("Damping ratio at 3 ohm", damping, "(no unit)")
show("3 ohm, constant C_gd, inductive peak", peak_inductive, "V")
show("3 ohm, falling C_gd, inductive peak",
     peak(R_LOW, law=FALLING, inductance=L_GATE), "V")
show("Soft-start time of ramp", SOFT_TIME * 1e9, "ns", 1)
show("3 ohm, falling C_gd, soft-start peak",
     peak(R_LOW, law=FALLING, soft=SOFT_TIME), "V")
show("Common-source inductance", L_SOURCE * 1e9, "nH", 2)
show("Source-current slope", CURRENT_SLOPE * 1e-9, "A/ns", 1)
show("Common-source voltage, size", L_SOURCE * CURRENT_SLOPE, "V")
show("Hot gate resistance", HOT_R_FACTOR * R_LOW, "ohm", 2)
show("Hot threshold", HOT_V_TH, "V", 2)
show("Hot peak, constant C_gd", formula_peak(HOT_R_FACTOR * R_LOW), "V")
show("Hot peak, falling C_gd",
     peak(HOT_R_FACTOR * R_LOW, law=FALLING), "V")
show(f"3 ohm, falling C_gd, off-level {V_NEGATIVE:.0f} V, peak",
     peak(R_LOW, law=FALLING, v_off=V_NEGATIVE), "V")
show("Transconductance for energy estimate", TRANSCONDUCTANCE, "A/V", 0)
show("Channel energy, 3 ohm, falling C_gd",
     channel_energy(wave_fall) * 1e6, "uJ", 4)
show("Channel energy, 10 ohm, constant C_gd",
     channel_energy(wave_high) * 1e6, "uJ", 3)
print("verified")
```

Running it gives:

```
Bus voltage: 400 V
Drain slope: 50 V/ns
Ramp time: 8.00 ns
C_gs: 250 pF
C_gd, charge average: 5.0 pF
Threshold: 1.50 V
Off-level: 0.00 V
Miller current C_gd*S: 0.250 A
Capacitive-divider limit: 7.843 V
R = 3 ohm, tau: 0.765 ns
R = 3 ohm, R*C_gd*S: 0.750 V
R = 3 ohm, peak gate voltage: 0.750 V
R = 10 ohm, tau: 2.550 ns
R = 10 ohm, R*C_gd*S: 2.500 V
R = 10 ohm, peak gate voltage: 2.391 V
Ratio m: 0.19125 (no unit)
Critical x: 5.1999 (no unit)
Critical R, formula: 6.033 ohm
Critical R, simulation: 6.033 ohm
Critical slope at 10 ohm: 30.17 V/ns
10 ohm, threshold entry: 2.337 ns
10 ohm, threshold exit: 9.189 ns
10 ohm, time above threshold: 6.853 ns
Immune bus limit, constant C_gd: 76.50 V
Falling C_gd: floor: 1.5 pF
Falling C_gd: junction part: 38.5 pF
Falling C_gd: voltage scale: 40 V
Falling C_gd at 0 V: 40.00 pF
Falling C_gd at bus voltage: 1.82 pF
Total Miller charge, both laws: 2.000 nC
3 ohm, R*S*C_gd(bus): 0.273 V
3 ohm, peak with falling C_gd: 1.808 V
Time of that peak: 0.764 ns
Drain voltage at that peak: 38.2 V
Its time above threshold: 1.05 ns
Critical R, falling C_gd: 2.095 ohm
Immune bus limit, falling C_gd: 13.57 V
Gate-loop inductance: 2.0 nH
Damping ratio at 3 ohm: 0.536 (no unit)
3 ohm, constant C_gd, inductive peak: 0.931 V
3 ohm, falling C_gd, inductive peak: 2.614 V
Soft-start time of ramp: 1.0 ns
3 ohm, falling C_gd, soft-start peak: 1.425 V
Common-source inductance: 0.05 nH
Source-current slope: 2.0 A/ns
Common-source voltage, size: 0.100 V
Hot gate resistance: 3.90 ohm
Hot threshold: 1.30 V
Hot peak, constant C_gd: 0.975 V
Hot peak, falling C_gd: 2.053 V
3 ohm, falling C_gd, off-level -3 V, peak: -1.356 V
Transconductance for energy estimate: 10 A/V
Channel energy, 3 ohm, falling C_gd: 0.0882 uJ
Channel energy, 10 ohm, constant C_gd: 11.821 uJ
verified
```
